# Conditioner dwell times for uniform wear of a rotating polishing pad: verification in Python

```python
"""
Conditioning of a rotating polishing pad by a disc of radius a.
Result under test: if the disc centre spends time t(s) ds = c s ds at distance
s from the pad centre (s1 <= s <= s2), with c = 2 D/(k a^2), the azimuthal mean
of the pad wear equals D for every pad radius r in [s1 + a, s2 - a].
k: depth removed per contact time; D: target depth; R: pad radius.
Units: mm, s, micrometre for wear depth.
"""
import numpy as np
from scipy.integrate import quad
from scipy.special import j0, jn_zeros
from scipy.constants import minute

R, a, k, D = 390.0, 25.0, 0.4, 0.1
track_in, track_out, rpm = 40.0, 340.0, 90.0
s1, s2 = track_in - a, track_out + a
c = 2 * D / (k * a**2)
T = c * (s2**2 - s1**2) / 2
assert s2 + a <= R


def wear(r, density, lo_s, hi_s, radius=a, breaks=()):
    """Mean wear at pad radius r from the covered fraction of the circle."""
    lo, hi = max(lo_s, r - radius), min(hi_s, r + radius)
    if hi <= lo:
        return 0.0
    pts = sorted({lo, hi} | {b for b in [radius - r, *breaks] if lo < b < hi})

    def integrand(s):
        cosine = (r * r + s * s - radius**2) / (2 * r * s)
        return density(s) * np.arccos(np.clip(cosine, -1, 1)) / np.pi
    return k * sum(quad(integrand, p, q, epsabs=1e-11, epsrel=1e-9, limit=200)[0]
                   for p, q in zip(pts[:-1], pts[1:]))


def linear(s):
    return c * s


# Plateau, for the small disc and for a large one
radii = np.linspace(track_in, track_out, 61)
plateau = np.array([wear(r, linear, s1, s2) for r in radii])
assert np.max(abs(plateau / D - 1)) < 1e-6
a_big = 54.0
c_big = 2 * D / (k * a_big**2)
big_limit = R - 2 * a_big
for r in (70.0, 150.0, big_limit):
    w = wear(r, lambda s: c_big * s, 10.0, R - a_big, a_big)
    assert abs(w / D - 1) < 1e-6

# Removed volume against total contact time
x, wt = np.polynomial.legendre.leggauss(24)
volume = 0.0
for p, q in ((1e-9, a - s1), (a - s1, s1 + a), (s1 + a, s2 - a), (s2 - a, s2 + a)):
    for xi, wi in zip(x, wt):
        r = (p + q) / 2 + (q - p) / 2 * xi
        volume += (q - p) / 2 * wi * 2 * np.pi * r * wear(r, linear, s1, s2)
assert abs(volume / (k * np.pi * a**2 * T) - 1) < 1e-4


# Edge profile: overlap areas of circles
def lens(r, radius, S):
    if r >= radius + S:
        return 0.0
    if r <= abs(radius - S):
        return np.pi * min(radius, S)**2
    u = (r * r + radius**2 - S * S) / (2 * r * radius)
    v = (r * r + S * S - radius**2) / (2 * r * S)
    root = (-r + radius + S) * (r + radius - S) * (r - radius + S) * (r + radius + S)
    return radius**2 * np.arccos(u) + S * S * np.arccos(v) - 0.5 * np.sqrt(root)


def edge_fraction(r, lo_s, hi_s):
    return (lens(r, a, hi_s) - lens(r, a, lo_s)) / (np.pi * a**2)


for r in (5.0, 20.0, 33.0, 350.0, 365.0, 380.0):
    assert abs(wear(r, linear, s1, s2) / D - edge_fraction(r, s1, s2)) < 1e-5
short = [wear(r, linear, track_in, track_out) / D for r in (track_in, track_out)]
for w, r in zip(short, (track_in, track_out)):
    assert abs(w - edge_fraction(r, track_in, track_out)) < 1e-5
    assert w < 0.8

# Constant sweep speed with the same total time
t0 = T / (s2 - s1)
flat = {r: wear(r, lambda s: t0, s1, s2) for r in (40.0, 190.0, 340.0)}
for r, w in flat.items():
    series = k * t0 * a**2 / (2 * r) * (1 + a**2 / (8 * r**2))
    next_term = 9 * a**4 / (192 * r**4)
    assert abs(w / series - 1) < 2 * next_term + 1e-7

# A different dwell law with the same plateau
q0 = jn_zeros(1, 1)[0] / a
eps = 0.5
other = np.array([wear(r, lambda s: c * s * (1 + eps * j0(q0 * s)), s1, s2)
                  for r in radii[::6]])
assert np.max(abs(other / D - 1)) < 1e-6
wrong = wear(60.0, lambda s: c * s * (1 + eps * j0(0.5 * q0 * s)), s1, s2)
assert abs(wrong / D - 1) > 1e-3


# Zones with constant speed inside each zone
def zones(n):
    edges = np.linspace(s1, s2, n + 1)
    times = c * (edges[1:]**2 - edges[:-1]**2) / 2
    dens = times / np.diff(edges)

    def density(s):
        return dens[min(max(np.searchsorted(edges, s) - 1, 0), n - 1)]
    depth = np.array([wear(r, density, s1, s2, breaks=edges) for r in radii])
    return edges, times, depth / D - 1


edges, times, err10 = zones(10)
err20 = zones(20)[2]
assert abs(sum(times) - T) < 1e-9 * T
assert np.max(abs(err20)) < np.max(abs(err10))


# Motion: integrate contact of marked pad points in time
def position(tau):
    return np.sqrt(s1**2 + 2 * tau / c)


tau0, h = 5.0, 1e-2
s0 = position(tau0)
v_num = (position(tau0 + h) - position(tau0 - h)) / (2 * h)
acc_num = (position(tau0 + h) - 2 * s0 + position(tau0 - h)) / h**2
assert abs(v_num * c * s0 - 1) < 1e-4
assert abs(-acc_num * c**2 * s0**3 - 1) < 1e-3


def simulate(r, turns_per_min, n_time=300000, n_angle=180):
    dt = T / n_time
    tau = (np.arange(n_time) + 0.5) * dt
    s = position(tau)
    phase = 2 * np.pi * turns_per_min / minute * tau
    base = r * r + s * s
    cx, sx = 2 * r * s * np.cos(phase), 2 * r * s * np.sin(phase)
    even, rim = [], []
    for theta in 2 * np.pi * np.arange(n_angle) / n_angle:
        dist2 = base - np.cos(theta) * cx + np.sin(theta) * sx
        hit = dist2[dist2 < a * a]
        even.append(k * dt * hit.size)
        rim.append(k * dt * np.sum(2 * hit / a**2))  # more removal at the rim
    even = np.array(even)
    return even.mean(), np.mean(rim), np.ptp(even) / even.mean()


sim = {r: simulate(r, rpm) for r in (40.0, 190.0, 340.0)}
for mean, rim_mean, spread in sim.values():
    assert abs(mean / D - 1) < 5e-3
    assert abs(rim_mean / D - 1) < 1e-2
fast = simulate(40.0, 8 * rpm)
assert fast[2] < 0.5 * sim[40.0][2]

# Removal proportional to sliding speed, disc spinning at the pad rate
s_ref = 190.0


def speed_wear(r, density):
    omega = 2 * np.pi * rpm / minute
    xg, wg = np.polynomial.legendre.leggauss(32)
    rho = a * np.sqrt((xg + 1) / 2)[:, None]
    ang = (2 * np.pi * np.arange(128) / 128)[None, :]
    px, py = r + rho * np.cos(ang), rho * np.sin(ang)
    dx, dy = r - px, -py
    pad_v = np.array([0 * px, omega * r + 0 * px])
    disc_v = np.array([-omega * dy, omega * dx])
    speed = np.sqrt(np.sum((pad_v - disc_v)**2, axis=0))
    s = np.hypot(px, py)
    f = k * speed / (omega * s_ref) * density(s) / s
    return a**2 / 2 * np.sum(wg[:, None] / 2 * f) / 128


speed_lin = [speed_wear(r, linear) for r in (track_in, track_out)]
speed_flat = [speed_wear(r, lambda s: t0 + 0 * s) for r in (track_in, track_out)]
assert abs(speed_flat[0] / speed_flat[1] - 1) < 1e-6
assert speed_lin[1] / speed_lin[0] > 5

print(f"Pad radius R = {R:.0f} mm; disc radius a = {a:.0f} mm")
print(f"Wafer track = {track_in:.0f} to {track_out:.0f} mm; pad speed = {rpm:.0f} rpm")
print(f"Removal rate k = {k:.2f} um/s; target depth D = {D:.2f} um")
print(f"Centre sweep = {s1:.0f} to {s2:.0f} mm")
print(f"Contact time per pad point D/k = {D/k:.3f} s")
print(f"Dwell coefficient c = {c:.3e} s/mm^2")
print(f"Total dwell time T = {T:.2f} s = {T/minute:.3f} min")
print(f"Dwell density at s1, s2 = {c*s1:.4f}, {c*s2:.4f} s/mm")
print(f"Arm speed at s1, s2 = {1/(c*s1):.2f}, {1/(c*s2):.2f} mm/s")
print(f"Arm deceleration at s1 = {1/(c**2*s1**3):.0f} mm/s^2")
print("Zone from, to (mm); dwell (s); mean speed (mm/s)")
for lo, hi, ti in zip(edges[:-1], edges[1:], times):
    print(f"  {lo:.0f}, {hi:.0f}; {ti:.3f}; {(hi-lo)/ti:.2f}")
print(f"Largest plateau error, continuous law = {np.max(abs(plateau/D-1)):.1e}")
for n, e in ((10, err10), (20, err20)):
    i = np.argmax(abs(e))
    print(f"{n} zones: error range {100*e.min():.2f} to {100*e.max():.2f} %, "
          f"largest at r = {radii[i]:.0f} mm")
for r, w in flat.items():
    print(f"Constant-speed sweep: depth at r = {r:.0f} mm is {w:.4f} um")
print(f"Constant-speed depth ratio, 40 to 340 mm = {flat[40.0]/flat[340.0]:.2f}")
print(f"Track-only sweep: W/D at 40, 340 mm = {short[0]:.3f}, {short[1]:.3f}")
print(f"Full sweep: W/D at r = s2 = {edge_fraction(s2, s1, s2):.3f}")
print(f"Disc radius {a_big:.0f} mm: plateau ends at {big_limit:.0f} mm")
print(f"Bessel example: eps = {eps:.1f}, q = {q0:.4f} 1/mm, "
      f"max error = {np.max(abs(other/D-1)):.1e}")
for r, (m, rm, sp) in sim.items():
    print(f"Simulation r = {r:.0f} mm: mean {m:.4f} um, rim-weighted {rm:.4f} um, "
          f"max-min {100*sp:.0f} % of mean")
    print(f"  local arm speed times pad turn time = {minute/rpm/(c*r):.2f} mm")
print(f"At {8*rpm:.0f} rpm, r = 40 mm: max-min {100*fast[2]:.1f} % of mean")
print(f"Speed-law removal, rate equal to k at s = {s_ref:.0f} mm:")
print(f"  t = c s: depth at 40, 340 mm = {speed_lin[0]:.4f}, {speed_lin[1]:.4f} um")
print(f"  t = c s: outer/inner ratio = {speed_lin[1]/speed_lin[0]:.2f}")
print(f"  constant t: depth at 40, 340 mm = {speed_flat[0]:.4f}, {speed_flat[1]:.4f} um")
print("ALL CHECKS PASSED")
```

It prints:

```
Pad radius R = 390 mm; disc radius a = 25 mm
Wafer track = 40 to 340 mm; pad speed = 90 rpm
Removal rate k = 0.40 um/s; target depth D = 0.10 um
Centre sweep = 15 to 365 mm
Contact time per pad point D/k = 0.250 s
Dwell coefficient c = 8.000e-04 s/mm^2
Total dwell time T = 53.20 s = 0.887 min
Dwell density at s1, s2 = 0.0120, 0.2920 s/mm
Arm speed at s1, s2 = 83.33, 3.42 mm/s
Arm deceleration at s1 = 463 mm/s^2
Zone from, to (mm); dwell (s); mean speed (mm/s)
  15, 50; 0.910; 38.46
  50, 85; 1.890; 18.52
  85, 120; 2.870; 12.20
  120, 155; 3.850; 9.09
  155, 190; 4.830; 7.25
  190, 225; 5.810; 6.02
  225, 260; 6.790; 5.15
  260, 295; 7.770; 4.50
  295, 330; 8.750; 4.00
  330, 365; 9.730; 3.60
Largest plateau error, continuous law = 1.4e-14
10 zones: error range -2.25 to 4.75 %, largest at r = 40 mm
20 zones: error range -0.73 to 0.80 %, largest at r = 40 mm
Constant-speed sweep: depth at r = 40 mm is 0.5025 um
Constant-speed sweep: depth at r = 190 mm is 0.1002 um
Constant-speed sweep: depth at r = 340 mm is 0.0559 um
Constant-speed depth ratio, 40 to 340 mm = 8.99
Track-only sweep: W/D at 40, 340 mm = 0.567, 0.492
Full sweep: W/D at r = s2 = 0.493
Disc radius 54 mm: plateau ends at 282 mm
Bessel example: eps = 0.5, q = 0.1533 1/mm, max error = 3.5e-14
Simulation r = 40 mm: mean 0.1000 um, rim-weighted 0.1000 um, max-min 38 % of mean
  local arm speed times pad turn time = 20.83 mm
Simulation r = 190 mm: mean 0.1000 um, rim-weighted 0.1000 um, max-min 2 % of mean
  local arm speed times pad turn time = 4.39 mm
Simulation r = 340 mm: mean 0.1000 um, rim-weighted 0.1000 um, max-min 1 % of mean
  local arm speed times pad turn time = 2.45 mm
At 720 rpm, r = 40 mm: max-min 2.2 % of mean
Speed-law removal, rate equal to k at s = 190 mm:
  t = c s: depth at 40, 340 mm = 0.0221, 0.1791 um
  t = c s: outer/inner ratio = 8.10
  constant t: depth at 40, 340 mm = 0.1000, 0.1000 um
ALL CHECKS PASSED
```
